# Coverage bounds for jammed layers on a triangular lattice

## The problem

In an idealized half-cycle of atomic layer deposition, precursor molecules attach to surface sites until no further molecule fits. If a molecule is somewhat wider than the distance between sites, it blocks the sites next to its own. The final coverage then depends on how the molecules happen to be arranged.

Take an infinite triangular lattice with spacing $a$. Label its sites by integer pairs $(x,y)$, where the steps $(1,0)$ and $(0,1)$ have length $a$ and enclose an angle of 60°. The squared length of a step $(x,y)$ is then

$$r^2=a^2\left(x^2+xy+y^2\right), \qquad (1)$$

and the six nearest neighbours of a site lie at the steps $\pm(1,0)$, $\pm(0,1)$ and $\pm(1,-1)$.

Each site is empty or holds one molecule. Two rules define a jammed layer:

- Exclusion: no two neighbouring sites are both occupied.
- Jamming: every empty site has at least one occupied neighbour, so no molecule can be added.

The coverage $\theta$ is the fraction of occupied sites. On an infinite lattice this needs a definition. Let an $L\times L$ rhombic window contain $N=L^2$ sites, of which $n$ are occupied; then $\theta$ is the limit of $n/N$ as $L\to\infty$, if that limit exists.

**(a)** Prove that every jammed layer has $1/7\le\theta\le1/3$. If the limit does not exist, prove the same bounds for the lower and upper limits of $n/N$.

**(b)** Construct periodic layers that attain each bound.

**(c)** The (111) face of CaF2 offers a triangular lattice of sites. Find the range of jammed molecular densities for a precursor about 0.55 nm wide, and judge how far the idealizations of the model shift it.

## A first estimate by scaling

Suppose that the molecules themselves form a regular triangular array with spacing $r$. The area per molecule scales as $r^2$ and the area per site as $a^2$, with the same geometric factor, so

$$\theta\approx\left(\frac{a}{r}\right)^2. \qquad (2)$$

The closest permitted pair is a pair of second neighbours, such as the two ends of the step $(1,1)$. By equation (1) their distance is $\sqrt3\,a$, which gives $\theta\approx1/3$.

For the loosest layer, look along one lattice row. Two molecules can be $3a$ apart with two empty sites between them, each blocked by the molecule next to it. At $4a$ the middle site of the row would be blocked by neither. Taking $r=3a$ gives $\theta\approx1/9$.

The estimate is therefore a range from $1/9$ to $1/3$. It assumes regular arrays and looks at one row at a time, so it proves neither end.

## Exact solution

### How many molecules can block one empty site?

Let $m(e)$ be the number of occupied neighbours of an empty site $e$. Jamming says directly that $m(e)\ge1$.

For an upper limit, list the six neighbours in order around $e$:

$$(1,0),\ (0,1),\ (-1,1),\ (-1,0),\ (0,-1),\ (1,-1).$$

The first two differ by $(-1,1)$, the third and fourth by $(0,-1)$, and the last two by $(1,0)$. Each of these differences is a nearest-neighbour step. The ring thus splits into three neighbouring pairs, and exclusion allows at most one molecule in each pair. Hence

$$1\le m(e)\le3. \qquad (3)$$

### Counting the same bonds twice

Consider bonds that join an occupied site to an empty one. All six neighbours of an occupied site are empty, so the molecules in the window have

$$P=6n \qquad (4)$$

such bonds, including those that lead out of the window.

Now count from the $N-n$ empty sites in the window. Their number of bonds to occupied sites is $Q=\sum_e m(e)$, and equation (3) gives

$$N-n\le Q\le3(N-n). \qquad (5)$$

A bond with both ends in the window appears once in $P$ and once in $Q$. The difference $P-Q$ therefore comes from bonds that cross the window edge. A crossing bond contributes $+1$ if its inner end is occupied and its outer end empty, $-1$ in the reverse case, and $0$ if both ends are empty. If $B$ bonds cross the edge, then

$$|P-Q|\le B. \qquad (6)$$

For the lower bound, use $P\ge Q-B$ and the left half of equation (5):

$$6n\ge N-n-B\quad\Longrightarrow\quad 7n\ge N-B.$$

For the upper bound, use $P\le Q+B$ and the right half:

$$6n\le3N-3n+B\quad\Longrightarrow\quad 9n\le3N+B.$$

Dividing the first result by $7N$ and the second by $9N$ gives

$$\frac17-\frac{B}{7N}\le\frac nN\le\frac13+\frac{B}{9N}. \qquad (7)$$

### The edge term vanishes

Each crossing bond has one end inside the window, so $B$ is the number of steps that start inside and end outside. The step $(1,0)$ leaves the window from the $L$ sites along one side. The same holds for $(-1,0)$, $(0,1)$ and $(0,-1)$, which together give $4L$.

The step $(1,-1)$ stays inside if the site is neither in the last position in $x$ nor in the first position in $y$. This is true for $(L-1)^2$ sites, so the step leaves from

$$L^2-(L-1)^2=2L-1$$

sites. The opposite step gives the same number. In total,

$$B=4L+2(2L-1)=8L-2. \qquad (8)$$

Thus $B/N<8/L$, which tends to zero. For any $\varepsilon>0$, every sufficiently large window has $n/N$ between $1/7-\varepsilon$ and $1/3+\varepsilon$, wherever it is placed. The lower and upper limits of $n/N$ therefore lie between $1/7$ and $1/3$, and so does $\theta$ if it exists. This proves part (a).

The two rules play different roles. The upper bound used $m(e)\le3$, which follows from exclusion alone, so it also holds for unfinished layers. The lower bound needs jamming: an empty lattice obeys exclusion and has zero coverage.

### What sets the coverage between the bounds

In a periodic layer, count over one repeat cell. Every bond that leaves the cell on one side is matched by an equivalent bond entering on the other, so $P=Q$. If $m$ is the mean of $m(e)$ over the empty sites, then $6n=m(N-n)$. Collecting the terms in $n$ gives $(6+m)n=mN$, or

$$\theta=\frac{m}{6+m}. \qquad (9)$$

Since $d\theta/dm=6/(6+m)^2>0$, the coverage rises with $m$. Coverage is low when each empty site is blocked by one molecule, and high when the blocked zones overlap as much as exclusion permits. The values $m=1$ and $m=3$ reproduce the two bounds. Because $m$ is a mean of numbers between 1 and 3, a periodic layer reaches a bound precisely when every empty site has the corresponding extreme value.

### The dense pattern

Occupy the sites with

$$x-y\equiv0\pmod3. \qquad (10)$$

The steps $(1,0)$, $(0,-1)$ and $(-1,1)$ change $x-y$ by $1$, $1$ and $-2$, all of which equal $+1$ modulo 3. The three opposite steps change it by $-1$. No step leaves the residue unchanged, so no two molecules are neighbours.

An empty site has residue 1 or 2. From residue 1, the three steps with change $-1$ lead to molecules; from residue 2, the three steps with change $+1$ do. Every empty site therefore has $m(e)=3$, and the layer is jammed. In each row one site in three is occupied, so $\theta=1/3$.

The steps $(1,1)$ and $(-1,2)$ join molecules of this pattern. Both have length $\sqrt3\,a$ by equation (1), and they span a repeat cell of $1\cdot2-1\cdot(-1)=3$ sites.

### The sparse pattern

Occupy the sites with

$$x+3y\equiv0\pmod7. \qquad (11)$$

The steps change the residue as follows:

| Step | Change modulo 7 |
|---|---|
| $(1,0)$ | 1 |
| $(-1,1)$ | 2 |
| $(0,1)$ | 3 |
| $(0,-1)$ | 4 |
| $(1,-1)$ | 5 |
| $(-1,0)$ | 6 |

Again no step gives zero, so exclusion holds. An empty site with residue $q$ reaches a molecule by the step whose change is $7-q$. Each change from 1 to 6 occurs once, so every empty site has one occupied neighbour and $m(e)=1$. The layer is jammed. In each row one site in seven is occupied, so $\theta=1/7$.

Geometrically, a molecule and its six blocked neighbours form a group of seven sites, and these groups tile the lattice without overlap. The steps $(1,2)$ and $(-2,3)$ join molecules, have length $\sqrt7\,a$, and span a cell of $1\cdot3-2\cdot(-2)=7$ sites. This completes part (b).

### A complete count for a small cell

A repeat cell of 21 sites can hold both patterns if the sites are labelled by $x+17y$ modulo 21, because $17\equiv3\pmod7$ and $17\equiv-1\pmod3$. Testing all $2^{21}$ occupations of this cell against the two rules gives 7 jammed layers with three molecules, 126 with four, 42 with five and 3 with seven. The extreme coverages are $3/21=1/7$ and $7/21=1/3$.

The seven sparsest layers are accounted for by replacing the zero in equation (11) by any of the seven residues, which shifts the pattern. The three densest follow from equation (10) in the same way. No jammed layer of this cell has six molecules. The bounds do not forbid that number, so its absence is a finer property of the cell, which the counting argument does not explain.

### Layers that are not quite jammed

Real layers may contain open sites, meaning empty sites without an occupied neighbour. Let their fraction be $u$. Every other site is either occupied or next to a molecule, and one molecule accounts for at most seven such sites: its own and six neighbours. On a large lattice, where the edge term is negligible, $(1-u)N\le7n$, so

$$\theta\ge\frac{1-u}{7}. \qquad (12)$$

This bound can also be attained. Removing one molecule from the sparse pattern opens its own site and all six neighbours, since no other molecule blocks them. Each removal thus lowers $7n$ and the number of sites that are not open by the same amount, seven.

## Numbers for the CaF2 (111) face

Take 0.546 nm as the cubic lattice parameter of the model; this is close to the room-temperature value of the real crystal. Neighbouring Ca positions in a (111) plane are half a face diagonal apart, so

$$a=\frac{0.546\ \text{nm}}{\sqrt2}=0.386\ \text{nm},\qquad \sqrt3\,a=0.669\ \text{nm}.$$

Treat the precursor as a hard disc of diameter $d=0.55$ nm, a rough size for a small metal-alkyl molecule. Two discs fit if their centres are at least $d$ apart. Since $a<d<\sqrt3\,a$, nearest neighbours are excluded and second neighbours are allowed, as the model requires.

With one anchoring site per surface cell, the area per site is $(\sqrt3/2)a^2=0.1291$ nm², which corresponds to 7.75 sites per nm². The bounds become

$$\frac{7.75}{7}=1.11\ \text{nm}^{-2}\qquad\text{and}\qquad\frac{7.75}{3}=2.58\ \text{nm}^{-2}.$$

Random filling lands between them. In a simulation, molecules arrived at random sites of a periodic $84\times84$ sheet, attached wherever the rules allowed, and never moved. Sixteen runs gave a jammed coverage of $0.2310\pm0.0005$, where the uncertainty is the standard error of the mean. This corresponds to 1.79 nm⁻². The mean number of molecules blocking an empty site was 1.802, and equation (9) gives $1.802/7.802=0.231$, as it must.

### Open sites in a finite process

Take a process at 473 K with a precursor pressure of 0.1 Torr, a pulse of 0.5 s and a purge of 5 s. Three sources contribute to $u$.

**Inactive sites.** Assume that 3% of the sites cannot react.

**Sites not reached.** The arrival rate per area is the gas density $p/kT$ times the mean inward speed. For molecules of mass $M$ with a Maxwell distribution,

$$\frac{p}{kT}\int_0^\infty v\sqrt{\frac{M}{2\pi kT}}\;e^{-Mv^2/2kT}\,dv=\frac{p}{\sqrt{2\pi MkT}}.$$

For a mass of 72 u this gives $2.46\times10^4$ arrivals per site per second. With an assumed reaction probability of $10^{-3}$ per arrival, each site receives on average

$$\tau=2.46\times10^4\times10^{-3}\times0.5=12.3$$

reactive attempts. Neglect molecules that leave or hop during the pulse. A reactive site they open receives a new attempt after $0.5\ \text{s}/12.3=0.04$ s on average. With the event rate and the counting of the next paragraph, they keep on average at most about $7\times1.04\times10^{-3}\times0.04/3\approx10^{-4}$ of the sites open, which is small against the total $u$ found below. With this neglect, a reactive site that is still open cannot have received any attempt, because the first would have filled it. For independent arrivals the chance of receiving none is $e^{-\tau}$, so at most $4.6\times10^{-6}$ of the sites remain unreached. The bound is generous: after one attempt per site the simulation had 0.036 of its sites open, against a bound of 0.368.

**Sites reopened during the purge.** Assume a barrier of 1.5 eV for desorption or hopping and an attempt frequency of $10^{13}$ Hz. The rate $10^{13}\,\text{Hz}\times e^{-1.5\,\text{eV}/kT}$ is then $1.04\times10^{-3}$ s⁻¹, or on average at most $5.2\times10^{-3}$ events per molecule in 5 s. Each event opens at most seven sites, and at most one site in three holds a molecule, so the reopened fraction is on average at most $7\times5.2\times10^{-3}/3=0.012$.

Together $u$ is at most about 0.042, and equation (12) lowers the guaranteed minimum coverage from 0.143 to 0.137, or from 1.11 to 1.06 nm⁻². The upper bound does not change.

Two geometric corrections are smaller. With a rough linear expansion coefficient of $2\times10^{-5}$ K⁻¹, heating from 293 K to 473 K reduces every density by 0.7%. On a separate rhombic terrace, the sites beyond the edge do not exist. Each molecule still accounts for at most seven sites, so the lower bound needs no edge term, while the upper bound keeps the term $B/(9N)$. For a side of 100 nm, or $L=259$, this term is 0.0034, about 1% of the upper bound. It is a margin of the proof, not a gain that is reached. Two adjacent rows form a zigzag chain of $2L$ sites in which any three consecutive sites are mutual neighbours. When $L$ is a multiple of 6, such as 258, the whole rhombus therefore splits into triangles that hold at most one molecule each, and the coverage cannot exceed $1/3$ at all. On very small terraces it matters: a $2\times2$ rhombus can hold two molecules, a coverage of $1/2$.

### How close this is to a real surface

The pressure, temperature, pulse length and barrier are assumed values, and other choices change $u$ through the formulas above. The reopened fraction depends exponentially on barrier and temperature. A barrier of 1.4 eV at 473 K gives $u\le0.17$ and a guaranteed coverage of 0.118, the barrier of 1.5 eV at 523 K gives $u\le0.44$ and 0.080, and at 1.3 eV and 473 K the estimate of $u$ exceeds one and no longer bounds anything. The small shift from 0.143 to 0.137 holds only for the inputs chosen. The chemistry is idealized too. A clean, fluoride-terminated CaF2 (111) face is rather inert and would first have to be activated, and one reactive site per surface cell is an assumption. If half of the sites were inactive and nothing else were open, the guaranteed minimum would fall to $1/14$, or 0.55 nm⁻².

The hard-disc rule is the other weak point. A nearest-neighbour pair would require an overlap of 0.164 nm, about 30% of the diameter, while second neighbours have 0.119 nm to spare. A precursor that loses ligands when it attaches may leave a fragment narrower than $a$. Neighbouring sites can then both hold fragments. If the intact molecule can also reach a site beside fragments already attached, exclusion no longer limits the coverage, and the ceiling rises from $1/3$ to one molecule per site, or 7.75 nm⁻². For discs in one plane this requires fragments no wider than $2a-d=0.22$ nm, so a real precursor may stay well below this ceiling. The limit of 2.58 nm⁻² is nevertheless a property of the model and not of real processes: trimethylaluminium, which has a mass of 72 u and loses methyl groups on attaching, typically deposits roughly 4 Al atoms per nm² per cycle when alumina is grown with water. A different precursor that stays wider than $\sqrt3\,a$ after attaching would also exclude second neighbours, and both bounds would have to be derived again.

## Comparison of the estimate with the exact result

At the dense end the scaling estimate gives the exact bound, because the dense pattern really is a regular array with the shortest permitted spacing, $\sqrt3\,a$. At the sparse end it gives $1/9$ instead of $1/7$, which is 22% too low relative to the exact value. For the CaF2 lattice this means 0.86 instead of 1.11 nm⁻².

The error arises because blocking was examined along a row and not over the plane. Put molecules at all sites whose coordinates are both multiples of 3. Each repeat cell has nine sites, but its molecule accounts for only seven. The two left over are $(1,1)$ and $(2,2)$: none of their neighbours has both coordinates divisible by 3. The array with spacing $3a$ is therefore not jammed, and it has $u=2/9$. Equation (12) then gives $(1-2/9)/7=1/9$, which is the coverage of this array.

The two open sites are not neighbours of each other, even across the cell boundaries, so both can be filled. The occupied sites are then $(0,0)$, $(1,1)$ and $(2,2)$ in each $3\times3$ cell, which are the sites with $x-y\equiv0\pmod3$. Completing the supposedly loosest layer thus produces the densest one. The sparse pattern of equation (11) instead has spacing $\sqrt7\,a$, and its rows of molecules are turned away from the lattice rows so that the groups of seven fit together without gaps.

The numerical output below lists the inputs and the main computed values.

## Table of computed values

```
LATTICE RESULTS
most occupied neighbours of an empty site: 3
21-site cell, {n: number of jammed layers}: {3: 7, 4: 126, 5: 42, 7: 3}
21-site cell, lowest coverage:  0.1429
21-site cell, highest coverage: 0.3333
steps, change of x-y mod 3:  [1, 1, 1, 2, 2, 2]
steps, change of x+3y mod 7: [1, 2, 3, 4, 5, 6]
coverage of dense pattern:  0.3333
coverage of sparse pattern: 0.1429
free rhombus, {L: (least n, most n)}: {1: (1, 1), 2: (1, 2), 3: (2, 4), 4: (4, 6)}
random adsorption, sheet side 84 sites, runs: 16
random jammed coverage: 0.2310 +- 0.0005
random layer, mean m: 1.802
open fraction after 0.1 attempts per site: 0.5358, bound 0.9048
open fraction after 1.0 attempts per site: 0.0364, bound 0.3679
open fraction after 2.0 attempts per site: 0.0088, bound 0.1353
open fraction after 4.0 attempts per site: 0.0011, bound 0.0183
EXAMPLE: CaF2 (111) SITE LATTICE, ROUGH OR ASSUMED INPUTS
cubic lattice parameter: 0.546 nm
site spacing a: 0.386 nm
second-neighbour distance: 0.669 nm
precursor diameter: 0.55 nm
overlap of a nearest pair: 0.164 nm
clearance of a second pair: 0.119 nm
area per site: 0.1291 nm^2
site density: 7.75 nm^-2
lowest jammed density:  1.11 nm^-2
random jammed density:  1.79 nm^-2
highest jammed density: 2.58 nm^-2
NEGLECTED EFFECTS
temperature: 473 K, room: 293 K
pressure: 0.1 Torr, precursor mass: 72 u
reaction probability per arrival: 1e-03
pulse: 0.5 s, purge: 5.0 s
arrivals per site: 2.46e+04 s^-1
reactive attempts per site in pulse: 12.3
unreached fraction, at most: 4.6e-06
barrier: 1.5 eV, attempt frequency: 1e+13 Hz
desorption or hop rate: 1.04e-03 s^-1
events per adsorbate in purge: 5.21e-03
reopened fraction, at most: 0.0121
inactive fraction: 0.030
total u, at most: 0.0422
corrected lower coverage: 0.1368
corrected lower density: 1.06 nm^-2
linear expansion coefficient: 2e-05 K^-1
site density loss by expansion: 0.72 %
terrace side: 100 nm, L = 259 sites
edge term added to upper coverage: 0.0034
```
